**Oxide-trap noise: from single Lorentzians to a 1/f spectrum**

The program tests the spectrum \(S_N=(4M/\omega)[\arctan(\omega\tau_m)-\arctan(\omega\tau_0)]\) of the number of electrons held by independent oxide traps. Here \(\omega=2\pi f\), \(\tau_0\) and \(\tau_m\) are the shortest and longest relaxation times, and \(M=AN_tkT\lambda\) combines gate area, trap density, thermal energy and tunnelling length. It asserts that the tunnelling width of a model trap, found from a complex-energy root, follows the derived exponential law at three depths. Simulated telegraph signals of three traps agree with the sum of their Lorentzians within the asserted 5%; the largest deviation printed is 0.8%. Direct integration over depth, with the energy sum also done numerically, reproduces the arctangent formula, the slopes 0, −1 and −2, and the total variance. Further assertions cover a spin-degenerate level, times linear in depth, the scatter between randomly generated devices, and the corrections for image charge, oxide field and lattice relaxation. For the silicon example the output gives 2.2 µV/√Hz at 10 Hz before corrections. The power spectrum \(S_N\) at this frequency scatters by 12% between devices. The factors printed for image charge and mobility fluctuations, 0.70 and 2.3, also apply to the noise power.

## Numerical verification

```python
"""
Result under test: independent oxide traps, uniform in depth z (0..z_max) and
energy, with relaxation times tau(z) = tau0*exp(z/lam), give the one-sided
spectrum of the trapped electron number
    S_N(f) = 4*M/w * [arctan(w*tau_max) - arctan(w*tau0)],   w = 2*pi*f,
which is M/f well inside the band 1/tau_max << w << 1/tau0.
    M   = area * trap_density * kT * lam   (dimensionless)
    lam = 1/(2*kappa), kappa = decay constant of the wave function in the oxide
Units: nm, eV, s, unless a name says otherwise. The tunnelling-width test uses
Hartree atomic units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.linalg import expm
from scipy.special import expit

rng = np.random.default_rng(12345)
pi = np.pi

# ---------------- inputs: rough typical values for SiO2 on silicon -----------
temperature = 300.0          # K
barrier = 3.1                # eV, oxide barrier above the tunnelling electron
mass_ratio = 0.42            # oxide tunnelling mass / electron mass
trap_density_cm = 1e17       # cm^-3 eV^-1
width_um, length_um = 10.0, 1.0
t_ox = 10.0                  # nm
z_max = 2.5                  # nm
tau0 = 1e-10                 # s
eps_ox = 3.9
f_ref = 10.0                 # Hz
mobility = 300.0             # cm^2/Vs
overdrive, drain_bias = 0.5, 0.05   # V
field_MV = 1.0               # MV/cm
scatter_coeff = 1e4          # V s/C, correlated mobility fluctuations
relax_barrier = 0.3          # eV, thermal barrier from lattice relaxation

e = const.e
kT = const.k * temperature / e
lam = const.hbar / (2*np.sqrt(2*mass_ratio*const.m_e*barrier*e)) * 1e9
area = width_um * length_um * 1e6            # nm^2
trap_density = trap_density_cm * 1e-21       # nm^-3 eV^-1
M = area * trap_density * kT * lam
tau_max = tau0 * np.exp(z_max/lam)
f_low, f_high = 1/(2*pi*tau_max), 1/(2*pi*tau0)

# ---------------- tunnelling width of a delta-well trap ----------------------
mp.mp.dps = 30
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
time_au = const.physical_constants["atomic unit of time"][0]
E_level = 0.1 / hartree                      # trap level above the band edge
V_step = E_level + barrier / hartree
k0 = np.sqrt(2*mass_ratio*E_level)
kap0 = np.sqrt(2*mass_ratio*(V_step - E_level))
width_prefactor = 4*kap0**3*k0 / (mass_ratio*(kap0**2 + k0**2))


def decay_width(depth):
    """Width from the complex energy at which all matching conditions hold."""
    strength = mp.mpf(kap0) / mass_ratio     # delta-well strength

    def mismatch(energy):
        k = mp.sqrt(2*mass_ratio*energy)
        q = mp.sqrt(2*mass_ratio*(V_step - energy))
        d = mp.exp(-q*depth)
        return mp.det(mp.matrix([
            [1, -d, -1, 0],
            [-1j*k, -q*d, q, 0],
            [0, 1, d, -1],
            [0, -q, q*d, 2*mass_ratio*strength - q]]))
    start = mp.mpc(E_level)
    root = mp.findroot(mismatch, (start, start*mp.mpc(1, -1e-5)),
                       solver="secant")
    return float(-2*root.imag)


for depth_nm in (1.0, 1.5, 2.0):
    x = depth_nm / bohr_nm
    predicted = width_prefactor * np.exp(-2*kap0*x)
    assert abs(decay_width(x)/predicted - 1) < 2e-3
tau0_elastic = time_au / width_prefactor


# ---------------- added Lorentzians against simulated telegraph signals ------
def lorentzian(f, p, tau):
    return 4*p*(1 - p)*tau / (1 + (2*pi*f*tau)**2)


capture = np.array([0.6, 0.5, 0.3])
emission = np.array([1.4, 0.5, 0.2])
dt, steps, runs = 0.05, 4096, 2000
propagators = [expm(dt*np.array([[-c, r], [c, -r]]))
               for c, r in zip(capture, emission)]
fill = np.array([P[1, 0] for P in propagators])
empty = np.array([P[0, 1] for P in propagators])
p_sim = capture / (capture + emission)
state = rng.random((runs, 3)) < p_sim
signal = np.empty((steps, runs), dtype=np.float32)
for i in range(steps):
    signal[i] = state.sum(axis=1)
    u = rng.random((runs, 3))
    state = np.where(state, u >= empty, u < fill)
amplitudes = np.fft.rfft(signal, axis=0)[1:97]
periodogram = 2*dt/steps * np.mean(np.abs(amplitudes)**2, axis=1)
f_sim = np.arange(1, 97) / (steps*dt)
sum_lorentz = sum(lorentzian(f_sim, p, 1/(c + r))
                  for p, c, r in zip(p_sim, capture, emission))
# groups of 8 bins: about 1% statistical and 1% finite-record error
sim_ratio = (periodogram.reshape(12, 8).mean(axis=1)
             / sum_lorentz.reshape(12, 8).mean(axis=1))
sim_error = np.max(np.abs(sim_ratio - 1))
assert sim_error < 0.05
del signal, amplitudes

# ---------------- sums over energy and depth by quadrature -------------------
x_energy = np.linspace(-40, 40, 4001)        # (E - E_F)/kT
occ = expit(-x_energy)
energy_sum = kT * simpson(occ*(1 - occ), x=x_energy)
assert abs(energy_sum/kT - 1) < 1e-6

z = np.linspace(0, z_max, 4001)
tau_z = tau0 * np.exp(z/lam)


def summed_spectrum(f, tau=tau_z, weight=1.0):
    """Trap spectrum in 1/Hz from direct integration over depth."""
    f = np.atleast_1d(f)[:, None]
    y = weight * 4*tau / (1 + (2*pi*f*tau)**2)
    return area*trap_density*energy_sum*simpson(y, x=z, axis=1)


def arctan_law(f):
    w = 2*pi*f
    return 4*M/w * (np.arctan(w*tau_max) - np.arctan(w*tau0))


def log_slope(spectrum, f, h=0.01):
    up, down = spectrum(f*np.exp(h)), spectrum(f*np.exp(-h))
    return float(np.squeeze(np.log(up/down) / (2*h)))


f_test = np.geomspace(f_low*1e-2, f_high*1e2, 40)
# arctangent differences lose digits far above the band
assert np.max(np.abs(summed_spectrum(f_test)/arctan_law(f_test) - 1)) < 1e-5
S_ref = float(summed_spectrum(f_ref)[0])
assert abs(S_ref*f_ref/M - 1) < 1e-3

slope_low = log_slope(summed_spectrum, f_low*1e-3)
slope_mid = log_slope(summed_spectrum, f_ref)
slope_high = log_slope(summed_spectrum, f_high*1e3)
assert abs(slope_low) < 1e-3
assert abs(slope_mid + 1) < 1e-3
assert abs(slope_high + 2) < 1e-3

f10_low = f_low / np.tan(pi/20)
f10_high = f_high * np.tan(pi/20)
for f in (f10_low, f10_high):
    assert abs(summed_spectrum(f)[0]*f/M - 0.9) < 1e-4

f_grid = np.geomspace(1e-9, 1e15, 1201)
total_variance = simpson(f_grid*summed_spectrum(f_grid), x=np.log(f_grid))
variance_formula = area*trap_density*kT*z_max
assert abs(total_variance/variance_formula - 1) < 1e-3

# ---------------- robustness and a counterexample ----------------------------
# Spin-degenerate level: capture 2F/tau, emission (1-F)/tau.
x_spin = np.linspace(-30, 30, 601)
F = expit(-x_spin)[:, None]
y_spin = lorentzian(f_ref, 2*F/(1 + F), tau_z[None, :]/(1 + F))
S_spin = area*trap_density*kT*simpson(simpson(y_spin, x=z, axis=1), x=x_spin)
assert abs(S_spin*f_ref/M - 1) < 2e-3

# Times growing linearly with depth do not give 1/f.
z_frac = np.geomspace(1e-12, 1, 20001)
tau_linear = tau0 + (tau_max - tau0)*z_frac


def linear_time_spectrum(f):
    return simpson(tau_linear/(1 + (2*pi*f*tau_linear)**2), x=z_frac)


slope_linear = log_slope(linear_time_spectrum, f_ref)
assert slope_linear < -1.7

# ---------------- scatter between devices with random traps ------------------
devices, half_range = 3000, 10.0             # energies within +-10 kT
mean_count = area*trap_density*2*half_range*kT*z_max
counts = rng.poisson(mean_count, devices)
owner = np.repeat(np.arange(devices), counts)
n_all = counts.sum()
p_random = expit(rng.uniform(-half_range, half_range, n_all))
tau_random = tau0*np.exp(rng.uniform(0, z_max, n_all)/lam)
S_devices = np.bincount(owner, weights=lorentzian(f_ref, p_random, tau_random),
                        minlength=devices)
scatter_sampled = S_devices.std() / S_devices.mean()
scatter_formula = 1/(pi*np.sqrt(3*M))
assert abs(S_devices.mean()*f_ref/M - 1) < 0.02
assert abs(scatter_sampled/scatter_formula - 1) < 0.10

# ---------------- gate-voltage noise and neglected effects -------------------
cap_area = eps_ox*const.epsilon_0/(t_ox*1e-9)       # F/m^2
step_voltage = e/(cap_area*area*1e-18)              # V per trapped electron
S_V = step_voltage**2 * S_ref                       # V^2/Hz
z_probe = lam*np.log(1/(2*pi*f_ref*tau0))

image_weight = (1 - z/t_ox)**2


def weighted_spectrum(f):
    return summed_spectrum(f, weight=image_weight)


image_ratio = weighted_spectrum(f_ref)[0]/S_ref
image_formula = (1 - z_probe/t_ox)**2 + (pi*lam/(2*t_ox))**2
image_slope = log_slope(weighted_spectrum, f_ref)
assert abs(image_ratio/image_formula - 1) < 1e-3
assert abs(image_slope - (-1 + 2*lam/(t_ox - z_probe))) < 1e-3

field = field_MV*0.1                                # V/nm
local_rate = np.sqrt(1 - field*z/barrier)/lam       # 2*kappa(z)
tau_tilted = tau0*np.exp(cumulative_trapezoid(local_rate, z, initial=0))
tilt_ratio = summed_spectrum(f_ref, tau=tau_tilted)[0]/S_ref
assert abs(tilt_ratio*np.sqrt(1 - field*z_probe/barrier) - 1) < 5e-3

slowdown = np.exp(relax_barrier/kT)
relax_ratio = summed_spectrum(f_ref, tau=tau_z*slowdown)[0]/S_ref
assert abs(relax_ratio - 1) < 1e-2
z_probe_relaxed = z_probe - lam*relax_barrier/kT

mobility_factor = (1 + scatter_coeff*mobility*cap_area*1e-4*overdrive)**2

active_traps = variance_formula
neighbour_nm = 0.5/np.sqrt(active_traps/area)
coulomb_meV = 1e3*e/(4*pi*const.epsilon_0*eps_ox*neighbour_nm*1e-9)

gain = mobility*1e-4*cap_area*width_um/length_um    # A/V^2
transconductance = gain*drain_bias
thermal_S = 4*const.k*temperature*gain*overdrive/transconductance**2
thermal_corner = S_V*f_ref/thermal_S

# ---------------- output -----------------------------------------------------
print(f"temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"oxide barrier: {barrier:.2f} eV, mass ratio: {mass_ratio:.2f}")
print(f"trap density: {trap_density_cm:.1e} cm^-3 eV^-1")
print(f"gate width, length: {width_um:.1f}, {length_um:.1f} um")
print(f"oxide thickness: {t_ox:.1f} nm, trap layer: {z_max:.2f} nm")
print(f"relative permittivity of oxide: {eps_ox:.1f}")
print(f"tunnelling length lambda: {lam:.5f} nm")
print(f"shortest time tau0: {tau0:.1e} s, longest: {tau_max:.3e} s")
print(f"tau0 of elastic delta trap: {tau0_elastic:.2e} s")
print(f"band edges 1/(2 pi tau): {f_low:.3e} to {f_high:.3e} Hz")
print(f"1/f within 10%: {f10_low:.3e} to {f10_high:.3e} Hz")
print(f"energy sum of F(1-F) / kT: {energy_sum/kT:.6f}")
print(f"largest error, simulated telegraph sum: {100*sim_error:.1f} %")
print(f"M = A N_t kT lambda: {M:.4f}")
print(f"number noise at {f_ref:.0f} Hz: {S_ref:.4f} 1/Hz")
print(f"log slope below band: {slope_low:.4f}")
print(f"log slope at {f_ref:.0f} Hz: {slope_mid:.4f}")
print(f"log slope above band: {slope_high:.4f}")
print(f"log slope, times linear in depth: {slope_linear:.3f}")
print(f"number variance, integrated spectrum: {total_variance:.2f}")
print(f"number variance, A N_t kT z_max: {variance_formula:.2f}")
print(f"spin-degenerate level / M/f: {S_spin*f_ref/M:.4f}")
print(f"device scatter, formula: {100*scatter_formula:.2f} %")
print(f"device scatter, sampled: {100*scatter_sampled:.2f} %")
print(f"oxide capacitance: {cap_area*100:.4f} uF/cm^2")
print(f"gate voltage per trapped electron: {step_voltage*1e6:.3f} uV")
print(f"voltage noise at {f_ref:.0f} Hz: {S_V:.3e} V^2/Hz")
print(f"its square root: {np.sqrt(S_V)*1e6:.3f} uV/sqrt(Hz)")
print(f"depth probed at {f_ref:.0f} Hz: {z_probe:.3f} nm")
print(f"image-charge factor on noise: {image_ratio:.4f}")
print(f"log slope with image charge: {image_slope:.4f}")
print(f"voltage noise with image charge: {S_V*image_ratio:.3e} V^2/Hz")
print(f"oxide field: {field_MV:.1f} MV/cm, noise factor: {tilt_ratio:.4f}")
print(f"mobility: {mobility:.0f} cm^2/Vs, overdrive: {overdrive:.2f} V")
print(f"scattering coefficient: {scatter_coeff:.1e} V s/C")
print(f"mobility-fluctuation noise factor: {mobility_factor:.3f}")
print(f"relaxation barrier: {relax_barrier:.2f} eV, slowdown: {slowdown:.3e}")
print(f"upper band edge with relaxation: {f_high/slowdown:.3e} Hz")
print(f"probed depth with relaxation: {z_probe_relaxed:.3f} nm")
print(f"noise factor from relaxation: {relax_ratio:.4f}")
print(f"typical distance of active neighbours: {neighbour_nm:.0f} nm")
print(f"unscreened Coulomb shift there: {coulomb_meV:.2f} meV")
print(f"drain bias: {drain_bias*1e3:.0f} mV")
print(f"transconductance: {transconductance*1e6:.2f} uS")
print(f"thermal noise at gate: {thermal_S:.3e} V^2/Hz")
print(f"uncorrected 1/f equals thermal noise at: {thermal_corner:.3e} Hz")
print("all tests passed")
```

Running it gives:

```
temperature: 300 K, kT = 0.02585 eV
oxide barrier: 3.10 eV, mass ratio: 0.42
trap density: 1.0e+17 cm^-3 eV^-1
gate width, length: 10.0, 1.0 um
oxide thickness: 10.0 nm, trap layer: 2.50 nm
relative permittivity of oxide: 3.9
tunnelling length lambda: 0.08553 nm
shortest time tau0: 1.0e-10 s, longest: 4.943e+02 s
tau0 of elastic delta trap: 1.53e-16 s
band edges 1/(2 pi tau): 3.220e-04 to 1.592e+09 Hz
1/f within 10%: 2.033e-03 to 2.521e+08 Hz
energy sum of F(1-F) / kT: 1.000000
largest error, simulated telegraph sum: 0.8 %
M = A N_t kT lambda: 2.2112
number noise at 10 Hz: 0.2211 1/Hz
log slope below band: -0.0000
log slope at 10 Hz: -1.0000
log slope above band: -2.0000
log slope, times linear in depth: -1.903
number variance, integrated spectrum: 64.63
number variance, A N_t kT z_max: 64.63
spin-degenerate level / M/f: 1.0000
device scatter, formula: 12.36 %
device scatter, sampled: 12.49 %
oxide capacitance: 0.3453 uF/cm^2
gate voltage per trapped electron: 4.640 uV
voltage noise at 10 Hz: 4.760e-12 V^2/Hz
its square root: 2.182 uV/sqrt(Hz)
depth probed at 10 Hz: 1.615 nm
image-charge factor on noise: 0.7032
log slope with image charge: -0.9796
voltage noise with image charge: 3.347e-12 V^2/Hz
oxide field: 1.0 MV/cm, noise factor: 1.0275
mobility: 300 cm^2/Vs, overdrive: 0.50 V
scattering coefficient: 1.0e+04 V s/C
mobility-fluctuation noise factor: 2.304
relaxation barrier: 0.30 eV, slowdown: 1.096e+05
upper band edge with relaxation: 1.452e+04 Hz
probed depth with relaxation: 0.623 nm
noise factor from relaxation: 0.9996
typical distance of active neighbours: 197 nm
unscreened Coulomb shift there: 1.88 meV
drain bias: 50 mV
transconductance: 51.80 uS
thermal noise at gate: 3.199e-15 V^2/Hz
uncorrected 1/f equals thermal noise at: 1.488e+04 Hz
all tests passed
```
